# Maximum thermoelectric leg efficiency and the error of an averaged zT: verification in Python

```python
"""Maximum efficiency of a thermoelectric leg with temperature-dependent properties.

Result under test: with u = J/(-kappa dT/dx), a p-type leg obeys
    du/dT = u^2 T dS/dT + u^3 rho kappa,
    efficiency = 1 - Phi_c/Phi_h,   Phi = S T + 1/u,
and the best u satisfies 1 - efficiency = exp(-integral rho kappa u^2 dT).
The program compares this with a real-space solution of the heat equation and
measures the error of putting an averaged zT in the constant-property formula.

Symbols (SI inside the program): S Seebeck coefficient, rho resistivity, kappa
thermal conductivity, J current density, q heat flux, w = 1/u, T temperature;
subscripts h and c are the hot and cold ends. A leg is a tuple (S, rho, kappa).
"""
import numpy as np
from numpy.polynomial import Polynomial
from scipy import constants as const
from scipy.integrate import simpson, solve_bvp, solve_ivp
from scipy.optimize import brentq, minimize_scalar

T_COLD, T_HOT, LENGTH = 300.0, 800.0, 5e-3
T_MID = 0.5 * (T_COLD + T_HOT)


def march(leg, w_hot, t_cold=T_COLD, t_hot=T_HOT, steps=200):
    """Runge-Kutta march of w = 1/u from hot to cold; returns ascending T, u."""
    S, rho, kappa = leg
    half_grid = np.linspace(t_hot, t_cold, 2 * steps + 1)
    thomson = (half_grid * S.deriv()(half_grid)).tolist()
    product = (rho(half_grid) * kappa(half_grid)).tolist()
    h = (t_cold - t_hot) / steps
    w = [float(w_hot)]
    for i in range(steps):
        a0, a1, a2 = thomson[2 * i:2 * i + 3]
        b0, b1, b2 = product[2 * i:2 * i + 3]
        y = w[-1]
        k1 = -a0 - b0 / y
        k2 = -a1 - b1 / (y + 0.5 * h * k1)
        k3 = -a1 - b1 / (y + 0.5 * h * k2)
        k4 = -a2 - b2 / (y + h * k3)
        w.append(y + h * (k1 + 2 * k2 + 2 * k3 + k4) / 6)
    return half_grid[::2][::-1], 1 / np.array(w)[::-1]


def end_potentials(leg, T, u):
    S = leg[0]
    return S(T[0]) * T[0] + 1 / u[0], S(T[-1]) * T[-1] + 1 / u[-1]


def weak_scale(leg, t_cold=T_COLD, t_hot=T_HOT):
    """Value of 1/u that is best when zT is very small; sets the bracket."""
    T = np.linspace(t_cold, t_hot, 201)
    return 2 * simpson(leg[1](T) * leg[2](T), x=T) / simpson(leg[0](T), x=T)


def best_point(leg, t_cold=T_COLD, t_hot=T_HOT, steps=200):
    """Solve the optimality condition for the hot-end value of 1/u."""
    def residual(w_hot):
        T, u = march(leg, w_hot, t_cold, t_hot, steps)
        phi_c, phi_h = end_potentials(leg, T, u)
        return phi_c / phi_h - np.exp(-simpson(leg[1](T) * leg[2](T) * u**2, x=T))
    scale = weak_scale(leg, t_cold, t_hot)
    w_hot = brentq(residual, 0.05 * scale, 20 * scale, xtol=1e-12)
    T, u = march(leg, w_hot, t_cold, t_hot, steps)
    phi_c, phi_h = end_potentials(leg, T, u)
    return {"eta": 1 - phi_c / phi_h, "T": T, "u": u, "phi_c": phi_c,
            "phi_h": phi_h, "JL": simpson(u * leg[2](T), x=T)}


def real_space(leg, J):
    """Efficiency from the heat equation in x and the terminal voltage."""
    S, rho, kappa = leg
    q_unit = kappa(T_MID) * (T_HOT - T_COLD) / LENGTH

    def rhs(x, y):
        T, q = y[0] * T_HOT, y[1] * q_unit
        slope = (S(T) * T * J - q) / kappa(T)
        return np.vstack([LENGTH * slope / T_HOT,
                          LENGTH * J * (rho(T) * J + S(T) * slope) / q_unit])

    def ends(left, right):
        return np.array([left[0] - 1, right[0] - T_COLD / T_HOT])

    x = np.linspace(0, 1, 41)
    T_guess = T_HOT + (T_COLD - T_HOT) * x
    guess = np.vstack([T_guess / T_HOT, 1 + S(T_guess) * T_guess * J / q_unit])
    sol = solve_bvp(rhs, ends, x, guess, tol=1e-8, max_nodes=5000)
    assert sol.success
    x = np.linspace(0, 1, 2001)
    T, q = sol.sol(x)[0] * T_HOT, sol.sol(x)[1] * q_unit
    emf = S.integ()(T_HOT) - S.integ()(T_COLD)
    voltage = emf - J * LENGTH * simpson(rho(T), x=x)
    return J * voltage / q[0], x * LENGTH, T


def constant_formula(ZT_mean):
    m = np.sqrt(1 + ZT_mean)
    return (1 - T_COLD / T_HOT) * (m - 1) / (m + T_COLD / T_HOT)


def mean(values, T):
    return simpson(values, x=T) / (T[-1] - T[0])


# Model properties; t runs from 0 at 300 K to 1 at 800 K.
t = Polynomial([-T_COLD / (T_HOT - T_COLD), 1 / (T_HOT - T_COLD)])
S_main = 1e-6 * (80 + 260 * t - 80 * t**2)
rho_main = 1e-5 * (0.5 + 1.5 * t + 0.8 * t**2)
kappa_main = 3.2 - 3.0 * t + 1.3 * t**2
main = (S_main, rho_main, kappa_main)


def twin(S_new):
    """Leg with the same zT(T) as the main leg but another Seebeck curve."""
    return (S_new, lambda T: rho_main(T) * (S_new(T) / S_main(T))**2, kappa_main)


legs = {"main": main, "constant-S twin": twin(Polynomial([220e-6])),
        "falling-S twin": twin(1e-6 * (360 - 160 * t))}

# Constant properties must give the textbook closed form.
flat = (Polynomial([200e-6]), Polynomial([1.5e-5]), Polynomial([1.5]))
flat_ZT = 200e-6**2 * T_MID / (1.5e-5 * 1.5)
flat_error = best_point(flat)["eta"] - constant_formula(flat_ZT)
assert abs(flat_error) < 1e-7

# March against direct optimization of the current in real space.
best = {name: best_point(leg) for name, leg in legs.items()}
direct = {}
for name, leg in legs.items():
    J_march = best[name]["JL"] / LENGTH
    search = minimize_scalar(lambda r: -real_space(leg, r * J_march)[0],
                             bounds=(0.4, 1.8), method="bounded",
                             options={"xatol": 1e-4})
    direct[name] = (-search.fun, search.x * J_march)
    assert abs(direct[name][0] - best[name]["eta"]) < 1e-6
    assert abs(search.x - 1) < 3e-3

opt = best["main"]
T, u, eta = opt["T"], opt["u"], opt["eta"]
J = opt["JL"] / LENGTH
_, x_space, T_space = real_space(main, J)
slope = np.gradient(T_space, x_space, edge_order=2)
u_space = -J / (kappa_main(T_space) * slope)
u_mismatch = np.max(np.abs(u_space / np.interp(T_space, T, u) - 1))
assert u_mismatch < 2e-4

# Cold-end potential is increasing and convex in 1/u_h; one maximum only.
for leg in legs.values():
    w_scan = np.linspace(0.05, 5, 60) * weak_scale(leg)
    pots = np.array([end_potentials(leg, *march(leg, w)) for w in w_scan])
    assert np.all(np.diff(pots[:, 0]) > 0) and np.all(np.diff(pots[:, 0], 2) > 0)
    rising = np.diff(1 - pots[:, 0] / pots[:, 1]) > 0
    assert rising[0] and not rising[-1]
    assert np.count_nonzero(rising[1:] != rising[:-1]) == 1


# Upward integration of u: safe at the optimum, divergent above a limit.
def u_rate(temp, y):
    return y**2 * temp * S_main.deriv()(temp) + y**3 * rho_main(temp) * kappa_main(temp)


def too_large(temp, y):
    return y[0] - 1e3


too_large.terminal = True
up = solve_ivp(u_rate, (T_COLD, T_HOT), [u[0]], rtol=1e-9, atol=1e-11)
assert abs(up.y[0, -1] / u[-1] - 1) < 1e-6
down = solve_ivp(lambda temp, w: -temp * S_main.deriv()(temp)
                 - rho_main(temp) * kappa_main(temp) / w,
                 (T_HOT, T_COLD), [1e-4], rtol=1e-9, atol=1e-12, first_step=1e-6)
u_cold_limit = 1 / down.y[0, -1]
burst = solve_ivp(u_rate, (T_COLD, T_HOT), [1.05 * u_cold_limit], rtol=1e-8,
                  atol=1e-10, events=too_large)
assert len(burst.t_events[0]) == 1 and u[0] < u_cold_limit
T_burst = burst.t_events[0][0]
assert T_burst < T_HOT

# Averages, local bound and twins.
S, rho, kappa = S_main(T), rho_main(T), kappa_main(T)
z = S**2 / (rho * kappa)
root = np.sqrt(1 + z * T)
s = (root - 1) / (S * T)
bound = 1 - np.exp(-simpson((root - 1) / (root + 1) / T, x=T))
Z_eff = mean(S, T)**2 / mean(rho * kappa, T)
averages = {
    "<zT>": mean(z * T, T),
    "zT at T_m": float(np.interp(T_MID, T, z * T)),
    "peak zT": np.max(z * T),
    "<S>^2 T_m/(<rho><kappa>)": mean(S, T)**2 * T_MID / (mean(rho, T) * mean(kappa, T)),
    "<S>^2 T_m/<rho kappa>": Z_eff * T_MID}
for result in best.values():
    assert result["eta"] < bound
assert constant_formula(averages["<zT>"]) > bound
assert best["main"]["eta"] - best["falling-S twin"]["eta"] > 1e-3

lorenz = np.pi**2 / 3 * (const.k / const.e)**2
for leg in legs.values():
    assert np.all(lorenz * T < leg[1](T) * leg[2](T))
electron_share = lorenz * T / (rho * kappa)

# Weak-zT limit: raise kappa by a factor and follow the averaging errors.
schwarz = mean(z, T) / Z_eff
correlation = mean(z * T, T) / (mean(z, T) * T_MID)
assert schwarz > 1
weak = []
for factor in (1, 10, 100, 1000):
    e = best_point((S_main, rho_main, factor * kappa_main))["eta"]
    weak.append((factor, constant_formula(averages["<zT>"] / factor) / e - 1,
                 constant_formula(Z_eff * T_MID / factor) / e - 1))
assert abs(e / (Z_eff * (T_HOT - T_COLD) / 4 / 1000) - 1) < 3e-3
assert abs(weak[-1][1] - (schwarz * correlation - 1)) < 5e-3
assert abs(weak[-1][2]) < 3e-3

# Step convergence.
eta_steps = [best_point(main, steps=n)["eta"] for n in (20, 200, 400)]
assert abs(eta_steps[2] - eta_steps[1]) < 1e-8

# Rough size of neglected effects.
q_hot, q_cold = J * opt["phi_h"], J * opt["phi_c"]
r_contact, r_thermal, emissivity, width = 5e-10, 1e-5, 0.3, 2e-3
contact_loss = 2 * r_contact * J**2 / q_hot
eta_interface = best_point(main, T_COLD + r_thermal * q_cold,
                           T_HOT - r_thermal * q_hot)["eta"]
radiated = (emissivity * const.sigma * 4 * width
            * simpson(T_space**4 - T_COLD**4, x=x_space)) / (q_hot * width**2)
eta_kappa = best_point((S_main, rho_main, 1.1 * kappa_main))["eta"]

print(f"T_c = {T_COLD:.0f} K, T_h = {T_HOT:.0f} K, T_m = {T_MID:.0f} K, L = {LENGTH*1e3:.1f} mm")
print("T[K] S[uV/K] rho[mOhm cm] kappa[W/m/K] zT s[1/V] u[1/V]")
for i in (0, 50, 100, 150, 200):
    print(f"{T[i]:.0f} {S[i]*1e6:.1f} {rho[i]*1e5:.3f} {kappa[i]:.3f} "
          f"{z[i]*T[i]:.3f} {s[i]:.3f} {u[i]:.3f}")
print(f"Wiedemann-Franz share of kappa, cold and hot: {electron_share[0]:.2f}, {electron_share[-1]:.2f}")
print(f"Carnot efficiency: {100*(1-T_COLD/T_HOT):.2f} %")
print(f"Phi_h = {opt['phi_h']:.5f} V, Phi_c = {opt['phi_c']:.5f} V")
print(f"maximum efficiency, march: {100*eta:.4f} %")
print(f"maximum efficiency, real space: {100*direct['main'][0]:.4f} %")
print(f"J L = {opt['JL']/100:.4f} A/cm")
print(f"best J, march: {J/1e4:.2f} A/cm2; real space: {direct['main'][1]/1e4:.2f} A/cm2")
print(f"heat flux hot: {q_hot/1e4:.2f} W/cm2; cold: {q_cold/1e4:.2f} W/cm2")
print(f"electric power density: {(q_hot-q_cold)/1e4:.3f} W/cm2")
print(f"largest relative mismatch of u(T), real space vs march: {u_mismatch:.1e}")
print(f"efficiency shift, 20 to 200 steps: {100*(eta_steps[1]-eta_steps[0]):.1e} points")
print(f"efficiency shift, 200 to 400 steps: {100*(eta_steps[2]-eta_steps[1]):.1e} points")
print(f"constant-property check: Z T_m = {flat_ZT:.4f}, efficiency error {100*flat_error:.1e} points")
print(f"largest u_c that reaches T_h: {u_cold_limit:.3f} 1/V")
print(f"u_c 5 % above it: u passes 1000 1/V at {T_burst:.1f} K")
print(f"local bound from zT(T): {100*bound:.4f} %")
print("average used: value, formula efficiency [%], relative error [%]")
for name, value in averages.items():
    guess = constant_formula(value)
    print(f"{name}: {value:.4f}, {100*guess:.3f}, {100*(guess/eta-1):+.2f}")
print("legs with the same zT(T): efficiency [%], real space [%], error of <zT> [%]")
for name, result in best.items():
    error = constant_formula(averages["<zT>"]) / result["eta"] - 1
    print(f"{name}: {100*result['eta']:.4f}, {100*direct[name][0]:.4f}, {100*error:+.2f}")
print(f"Cauchy-Schwarz factor: {schwarz:.4f}; correlation factor: {correlation:.4f}")
print(f"product minus one: {100*(schwarz*correlation-1):.2f} %")
print("kappa factor: error of <zT> [%], error of <S>^2 T_m/<rho kappa> [%]")
for factor, error_zT, error_eff in weak:
    print(f"{factor}: {100*error_zT:+.2f}, {100*error_eff:+.3f}")
print(f"rough inputs: contact {r_contact*1e10:.0f} uOhm cm2 each, interface {r_thermal*1e4:.2f} K cm2/W each")
print(f"contact resistance loss: {100*contact_loss:.3f} points")
print(f"interface drops: hot {r_thermal*q_hot:.2f} K, cold {r_thermal*q_cold:.2f} K")
print(f"interface loss: {100*(eta-eta_interface):.3f} points")
print(f"side radiation (emissivity {emissivity}, width {width*1e3:.0f} mm): {100*radiated:.1f} % of heat intake")
print(f"kappa 10 % higher: efficiency change {100*(eta_kappa-eta):+.3f} points")
print("tests ok")
```

Running it gives:

```
T_c = 300 K, T_h = 800 K, T_m = 550 K, L = 5.0 mm
T[K] S[uV/K] rho[mOhm cm] kappa[W/m/K] zT s[1/V] u[1/V]
300 80.0 0.500 3.200 0.120 2.429 2.232
425 140.0 0.925 2.531 0.356 2.763 2.377
550 190.0 1.450 2.025 0.676 2.820 2.576
675 230.0 2.075 1.681 1.024 2.722 2.833
800 260.0 2.800 1.500 1.288 2.464 3.158
Wiedemann-Franz share of kappa, cold and hot: 0.46, 0.47
Carnot efficiency: 62.50 %
Phi_h = 0.52463 V, Phi_c = 0.47202 V
maximum efficiency, march: 10.0283 %
maximum efficiency, real space: 10.0283 %
J L = 27.2632 A/cm
best J, march: 54.53 A/cm2; real space: 54.53 A/cm2
heat flux hot: 28.61 W/cm2; cold: 25.74 W/cm2
electric power density: 2.869 W/cm2
largest relative mismatch of u(T), real space vs march: 1.3e-06
efficiency shift, 20 to 200 steps: 2.6e-07 points
efficiency shift, 200 to 400 steps: 2.5e-11 points
constant-property check: Z T_m = 0.9778, efficiency error -1.7e-14 points
largest u_c that reaches T_h: 4.143 1/V
u_c 5 % above it: u passes 1000 1/V at 770.3 K
local bound from zT(T): 10.1335 %
average used: value, formula efficiency [%], relative error [%]
<zT>: 0.6899, 11.193, +11.61
zT at T_m: 0.6762, 11.031, +10.00
peak zT: 1.2876, 16.970, +69.22
<S>^2 T_m/(<rho><kappa>): 0.5713, 9.730, -2.97
<S>^2 T_m/<rho kappa>: 0.6341, 10.521, +4.91
legs with the same zT(T): efficiency [%], real space [%], error of <zT> [%]
main: 10.0283, 10.0283, +11.61
constant-S twin: 9.4240, 9.4240, +18.77
falling-S twin: 8.3425, 8.3425, +34.17
Cauchy-Schwarz factor: 1.0034; correlation factor: 1.0844
product minus one: 8.81 %
kappa factor: error of <zT> [%], error of <S>^2 T_m/<rho kappa> [%]
1: +11.61, +4.911
10: +9.16, +0.653
100: +8.84, +0.068
1000: +8.81, +0.007
rough inputs: contact 5 uOhm cm2 each, interface 0.10 K cm2/W each
contact resistance loss: 0.104 points
interface drops: hot 2.86 K, cold 2.57 K
interface loss: 0.085 points
side radiation (emissivity 0.3, width 2 mm): 6.5 % of heat intake
kappa 10 % higher: efficiency change -0.661 points
tests ok
```
